# Electron Recoil and the Low-Energy Tail of Trion Luminescence

Suppose that the low-energy side of a trion line falls by a factor $e$ over 3.8 meV, and that this energy is read as $kT$. The temperature obtained is 44 K. If the tail comes from recoil in a material whose exciton is 2.2 times as heavy as its electron, and the optical matrix element is constant, the trions are in fact at 20 K. The error arises because a trion that recombines leaves an electron behind. This electron takes over the trion's momentum and, being lighter, carries away more kinetic energy than the trion had, which lowers the photon energy. The tail measures the thermal energy of the trions multiplied by a ratio of masses.

Consider a negatively charged trion in a two-dimensional semiconductor with parabolic, isotropic bands. Electron 1 is the one that can recombine with the hole under the optical selection rules; electron 2 remains. They differ in valley or spin, so they can be labelled. Let $m_e$ be the mass of electron 2, $m_X$ the mass of the recombining pair (electron 1 plus hole), and

$$
M_T=m_X+m_e
$$

the trion mass. Momenta are measured from the relevant valley minima, and $\hbar\mathbf K$ is the trion's total momentum. The sample area is $A$. The photon momentum is set to zero for now, and emission of phonons and scattering by disorder are left out.

The first task is to find which final electron states can be reached, and with what amplitude. Place the hole at $\mathbf r_h$ and the electrons at $\mathbf r_h+\boldsymbol\rho_1$ and $\mathbf r_h+\boldsymbol\rho_2$. The trion wavefunction separates into centre-of-mass and internal motion,

$$
\Psi_{\mathbf K}=\frac{1}{\sqrt A}\,e^{i\mathbf K\cdot\mathbf R}\,\phi(\boldsymbol\rho_1,\boldsymbol\rho_2),
$$

where $\mathbf R$ is the centre of mass. The interband optical operator removes an electron and a hole from the same point $\mathbf r$, with equal weight at all points because the photon carries no momentum. Hence $\boldsymbol\rho_1=0$. Write $\boldsymbol\rho$ for the position of electron 2 relative to the pair. The pair, of mass $m_X$, sits at $\mathbf r$, and electron 2 sits at $\mathbf r+\boldsymbol\rho$, so

$$
\mathbf R=\frac{m_X\mathbf r+m_e(\mathbf r+\boldsymbol\rho)}{M_T}
=\mathbf r+\frac{m_e}{M_T}\boldsymbol\rho .
$$

The final state is a plane wave $A^{-1/2}e^{i\mathbf p\cdot(\mathbf r+\boldsymbol\rho)}$ of electron 2. Apart from a constant interband factor, the amplitude is

$$
\frac1A\int d^2r\,d^2\rho\;
e^{i(\mathbf K-\mathbf p)\cdot\mathbf r}\,
e^{i[(m_e/M_T)\mathbf K-\mathbf p]\cdot\boldsymbol\rho}\,
\phi(0,\boldsymbol\rho).
$$

The integral over $\mathbf r$ gives $A$ if $\mathbf p=\mathbf K$ and zero otherwise. The electron therefore inherits the whole momentum of the trion. With $\mathbf p=\mathbf K$ the remaining exponent contains $(m_e/M_T-1)\mathbf K=-(m_X/M_T)\mathbf K$, and the amplitude becomes

$$
M(\mathbf K)=\int d^2\rho\;\phi(0,\boldsymbol\rho)\,e^{-i\mathbf k\cdot\boldsymbol\rho},
\qquad \mathbf k=\frac{m_X}{M_T}\mathbf K .
$$

This is the Fourier transform of the trion's internal wavefunction at the relative wavevector $\mathbf k$. It is constant only as long as $1/k$ is large compared with the extent of $\phi(0,\boldsymbol\rho)$.

Energy conservation now fixes the photon energy. Let $E_0$ be the photon energy emitted by a trion at rest. A moving trion brings in its kinetic energy and the electron takes its own away:

$$
\hbar\omega=E_0+\frac{\hbar^2K^2}{2M_T}-\frac{\hbar^2K^2}{2m_e}.
$$

Since $m_e<M_T$, the electron takes more than the trion brings, and the photon pays the difference. Define the redshift $\Delta=E_0-\hbar\omega$ and the trion kinetic energy $E_K=\hbar^2K^2/2M_T$. Then

$$
\Delta=\frac{\hbar^2K^2}{2}\left(\frac1{m_e}-\frac1{M_T}\right)
=\frac{\hbar^2K^2}{2}\,\frac{M_T-m_e}{m_eM_T}
=\frac{m_X}{m_e}\,E_K .
$$

Here $M_T-m_e=m_X$ was used. The exciton mass enters as the difference between the initial and final masses.

The same redshift has a second meaning. With the reduced mass $\mu=m_Xm_e/M_T$ of an exciton and an electron, and $K=(M_T/m_X)k$,

$$
\Delta=\frac{\hbar^2}{2}\,\frac{m_X}{m_eM_T}\,\frac{M_T^2}{m_X^2}\,k^2
=\frac{\hbar^2k^2}{2}\,\frac{M_T}{m_Xm_e}
=\frac{\hbar^2k^2}{2\mu}.
$$

Thus $\Delta$ is the kinetic energy of relative exciton-electron motion at the wavevector that the matrix element samples. This identity will show where the simple law ends.

Let the trions be in thermal equilibrium among themselves at temperature $T$ and dilute enough for Boltzmann statistics, and let the final electron states be empty. Fermi's golden rule gives, up to a constant and a slowly varying power of the photon frequency,

$$
I(\hbar\omega)\propto\sum_{\mathbf K}e^{-E_K/kT}\,|M(\mathbf K)|^2\,
\delta\!\left(\hbar\omega-E_0+\frac{m_X}{m_e}E_K\right).
$$

In $kT$ the letter $k$ is Boltzmann's constant; elsewhere it is the relative wavevector. In two dimensions the sum becomes

$$
\sum_{\mathbf K}\to\frac{A}{(2\pi)^2}\int 2\pi K\,dK
=\frac{AM_T}{2\pi\hbar^2}\int_0^\infty dE_K ,
$$

because $K\,dK=(M_T/\hbar^2)\,dE_K$. The density of states is independent of energy. The argument of the delta function is $-\Delta+(m_X/m_e)E_K$. It vanishes at $E_K=(m_e/m_X)\Delta$, and its derivative with respect to $E_K$ contributes a factor $m_e/m_X$. Therefore

$$
I(\Delta)\propto\frac{AM_T}{2\pi\hbar^2}\,\frac{m_e}{m_X}\,|M|^2\,
\exp\!\left(-\frac{m_e}{m_X}\frac{\Delta}{kT}\right),\qquad \Delta>0,
$$

and $I=0$ for $\Delta<0$. If $|M|^2$ is constant, the spectrum normalized to unit area is

$$
I(\Delta)=\frac1\varepsilon\,e^{-\Delta/\varepsilon},\qquad
\boxed{\;\varepsilon=kT\,\frac{m_X}{m_e}\;}
$$

It has a sharp edge at $E_0$ and an exponential tail below it, with mean redshift $\int_0^\infty\Delta\,I\,d\Delta=\varepsilon$.

If the two electrons have equal masses and the hole mass is $m_h$, then $\varepsilon=kT(1+m_h/m_e)$. A very light hole gives the smallest value, $\varepsilon\to kT$. A heavy hole lengthens the tail: at fixed temperature a heavier trion has a larger thermal momentum, and the light electron must absorb it. If the electron masses differ, the mass in the denominator is that of the electron left behind. For a remaining electron of 0.4, a recombining electron of 0.7 and a hole of 0.5 free-electron masses, the ratio is $1.2/0.4=3$.

Absorption offers an independent check. The reverse process starts from a free electron of wavevector $\mathbf K$ and creates a trion of the same wavevector, at the same photon energy. The thermal weight now involves the electron energy

$$
E_e=\frac{\hbar^2K^2}{2m_e}=\frac{M_T}{m_e}E_K=\frac{M_T}{m_X}\Delta ,
$$

so for dilute electrons and constant $M$ the absorption tail is $\exp(-\Delta/\varepsilon_{\rm abs})$ with $\varepsilon_{\rm abs}=kT\,m_X/M_T$. This is shorter than $kT$. The inverse decay energies differ by

$$
\frac1{\varepsilon_{\rm abs}}-\frac1\varepsilon
=\frac{M_T-m_e}{m_X\,kT}=\frac1{kT}.
$$

The ratio of emission to absorption thus varies as $e^{\Delta/kT}$, that is, as $e^{-\hbar\omega/kT}$, as detailed balance requires. The factor $|M|^2$ is common to both processes and drops out of the ratio. Where both spectra can be measured, line broadening is negligible, and trions and electrons share one temperature, their ratio gives $T$ without knowledge of the masses or of the matrix element. The condition on broadening is strict because the absorption tail is short: if both spectra of the 20 K example below are convolved with a Lorentzian of half width 0.5 meV, their ratio between 4 and 12 meV gives 67 K for a constant matrix element and nearly 100 K with that of the bond model introduced below. Once the spectra are broadened, the matrix element no longer cancels.

The emission tail alone does depend on the matrix element. For small $k$ and an isotropic $\phi(0,\boldsymbol\rho)$, expand the exponential in $M$. The linear term vanishes by symmetry, and the angular average of $(\mathbf k\cdot\boldsymbol\rho)^2/2$ is $k^2\rho^2/4$. Hence

$$
\frac{|M(k)|^2}{|M(0)|^2}\simeq1-\frac{k^2\langle\rho^2\rangle}{2}
=1-\frac{\mu\langle\rho^2\rangle}{\hbar^2}\Delta ,
\qquad
\langle\rho^2\rangle=\frac{\int\rho^2\phi\,d^2\rho}{\int\phi\,d^2\rho}.
$$

When $\langle\rho^2\rangle$ is positive, the finite size of the trion makes the tail steeper at its start.

A simple model carries this beyond small $k$. Treat the trion as an electron bound to a rigid exciton by a force of very short range, with binding energy $E_b$ measured from a free exciton plus a free electron. Away from the contact point the relative wavefunction obeys the free Schrödinger equation at energy $-E_b$; the contact acts as a point source:

$$
\left(-\frac{\hbar^2}{2\mu}\nabla^2+E_b\right)\phi(0,\boldsymbol\rho)=C\,\delta(\boldsymbol\rho).
$$

Its decaying solution is the modified Bessel function $K_0(\kappa\rho)$, up to a factor, with $\hbar^2\kappa^2/2\mu=E_b$. The Fourier transform of the equation is $(\hbar^2k^2/2\mu+E_b)\,M=C$. The first term in the bracket is $\Delta$, so

$$
\frac{|M(\Delta)|^2}{|M(0)|^2}=\frac1{(1+\Delta/E_b)^2}.
$$

The matrix element is constant for redshifts small compared with the binding energy. Define the local decay energy by $1/\varepsilon_{\rm loc}=-d\ln I/d\Delta$. From $\ln I=-\Delta/\varepsilon-2\ln(1+\Delta/E_b)+\text{const}$,

$$
\frac1{\varepsilon_{\rm loc}}=\frac1\varepsilon+\frac2{E_b+\Delta}.
$$

At the edge this gives $\varepsilon/\varepsilon_{\rm loc}=1+2\varepsilon/E_b$, so the simple law requires $2\varepsilon\ll E_b$. In the opposite limit, $2\varepsilon\gg E_b$, the decay energy at the edge tends to $E_b/2$ and no longer measures temperature. The model omits the internal structure of the exciton, which matters when $\rho$ is comparable with the exciton radius, so it estimates the correction and does not replace a three-particle calculation.

For numbers, take parameters in the regime of monolayer MoSe$_2$: $m_e=0.5$ and $m_h=0.6$ free-electron masses, $E_b=30$ meV and a line at 1.63 eV. These are rough typical values. Then $m_X=1.1$, $M_T=1.6$ and $m_X/m_e=2.2$. At 20 K, $kT=1.7235$ meV, and

$$
\varepsilon=2.2\times1.7235\ \text{meV}=3.79\ \text{meV}.
$$

As a test of the derivation, the emission was also summed over a square lattice of trion wavevectors, with Boltzmann weights and with each redshift taken directly as the difference of electron and trion kinetic energies. The fitted decay energy is 3.791 meV, in agreement with the formula. For the unequal masses above, the same sum gives 5.170 meV, again as predicted. With thermal electrons as the initial state it gives 1.185 meV, equal to $kT\times1.1/1.6$.

At $\Delta=\varepsilon$ the trion has kinetic energy $kT$ and wavevector 0.269 nm$^{-1}$. The electron leaves with $E_e=(1.6/1.1)\times3.79=5.5$ meV, of which the trion supplied 1.7 meV and the photon gave up 3.8 meV.

The matrix element is the first correction to examine. The bond model has a decay length $1/\kappa=1.92$ nm, and $2\varepsilon/E_b=0.253$, which is not very small. The local decay energy at the edge is

$$
\varepsilon_{\rm loc}(0)=\frac{3.79\ \text{meV}}{1.253}=3.03\ \text{meV},
$$

20 % below $\varepsilon$. Read with the simple law, this slope would give 16 K instead of 20 K. At $\Delta=\varepsilon$ the local decay energy is 3.10 meV, which still gives 16 K. At a redshift of 10 meV the constant-element law predicts a relative intensity $e^{-10/3.79}=0.072$; the matrix-element factor $(1+10/30)^{-2}=0.56$ lowers it to 0.040. Over this range the corrected curve bends little, so a nearly straight line on a logarithmic plot does not show that the matrix element is constant.

At 300 K the simple law would give $\varepsilon=57$ meV. Now $2\varepsilon/E_b=3.8$, and the bond model gives an edge decay of only 11.9 meV, much nearer to the limit $E_b/2=15$ meV than to 57 meV. For these parameters, then, the boxed law with constant matrix element is a low-temperature law.

Free electrons in the sample act in the other direction. If final states are partly filled, the intensity acquires the factor $1-f(E_e)$, where $f$ is the Fermi function with chemical potential $\eta$. For electron density $n$ and $g$ equivalent spin-valley states,

$$
n=\frac{gm_ekT}{2\pi\hbar^2}\ln\!\left(1+e^{\eta/kT}\right),\qquad
E_F=\frac{2\pi\hbar^2n}{gm_e}.
$$

It follows that $1+e^{\eta/kT}=e^{E_F/kT}$, and the occupation at the band minimum is

$$
f(0)=\frac{e^{\eta/kT}}{1+e^{\eta/kT}}=1-e^{-E_F/kT}.
$$

With $g=2$ and $n=10^{11}$ cm$^{-2}$, $E_F=0.48$ meV and $f(0)=0.24$. At $\Delta=\varepsilon$ the occupation has dropped to 0.013. The slope is affected more than these occupations suggest. Because $d\ln(1-f)/dE_e=f/kT$ and $E_e=(M_T/m_X)\Delta$, filling subtracts $(M_T/m_X)f/kT$ from $1/\varepsilon_{\rm loc}$. At the edge this is $1.45\times0.243/1.72=0.20$ meV$^{-1}$, to be compared with $1/3.03=0.33$ meV$^{-1}$: the spectrum is much flatter there. At $\Delta=\varepsilon$ it is 0.011 meV$^{-1}$ against 0.32 meV$^{-1}$, about 3 %. At this density and 20 K, a fit for temperature should therefore begin roughly one decay energy below the edge. Measured in decay energies, it should begin further down at a higher density or a lower temperature. The trions themselves are dilute: at $10^{10}$ cm$^{-2}$, with the same $g$, their occupation at zero momentum is 0.009.

Line broadening must also be separated from recoil. Convolve the tail with a Gaussian of standard deviation $\sigma$. Far below the edge, the lower limit $\Delta=0$ of the original spectrum is out of reach of the Gaussian, and

$$
\int_{-\infty}^{\infty}du\,\frac{e^{-u^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}\,
\frac{e^{-(\Delta-u)/\varepsilon}}{\varepsilon}
=\frac{e^{-\Delta/\varepsilon}}{\varepsilon}\,e^{\sigma^2/2\varepsilon^2}.
$$

The last factor comes from completing the square, $-u^2/2\sigma^2+u/\varepsilon=-(u-\sigma^2/\varepsilon)^2/2\sigma^2+\sigma^2/2\varepsilon^2$. The integrand is centred at $u=\sigma^2/\varepsilon$, so the result needs $\Delta-\sigma^2/\varepsilon\gg\sigma$. The decay energy is unchanged. For $\sigma=1$ meV the intensity rises by 3.5 %, and numerical convolution between 12 and 16 meV confirms both statements.

A Lorentzian behaves differently, because its wing falls as a power of $\Delta$ and must finally exceed any exponential. For a half width at half maximum of 0.5 meV and constant matrix element, the broadened intensity is twice the bare one at a redshift of 24 meV. There the bare tail has fallen to $e^{-24.3/3.79}\simeq0.002$ of its edge value. At that point the excess due to the wing equals the tail itself, and its slower fall distorts the slope well before. The matrix element of the bond model, by weakening the tail, moves the doubling to about 20 meV. Even in a fit between 4 and 12 meV the wing raises the decay energy by about a tenth. For these widths a fit should thus begin near 4 meV and end near 12 meV, and it should include both the Lorentzian broadening and the matrix element.

The remaining effects that can be sized are small here. A photon emitted into air in the plane of the layer carries the largest in-plane wavevector, 0.0083 nm$^{-1}$, about 3 % of the trion wavevector at $\Delta=\varepsilon$. Including it in the lattice sum changes the fitted decay energy by 0.2 %. If the emission rate carries a factor $\omega^3$, the decay energy falls by 0.7 %. A two-band estimate of nonparabolicity with a gap of 2 eV lowers the electron's recoil energy of 5.5 meV by 0.015 meV.

In a real MoSe$_2$ monolayer the masses are uncertain and the binding energy depends on the dielectric surroundings. Since $\varepsilon=kT(1+m_h/m_e)$, a 10 % change of $m_h/m_e$ from its value of 1.2 moves $\varepsilon$ by 5.5 %. Of the idealizations sized here, the constant matrix element shifts the decay energy most between 4 and 12 meV at 20 K: the bond model lowers it by about a sixth. This is probably an underestimate: a variational three-particle wavefunction with the same masses and a Rytova–Keldysh interaction (screening length 5.2 nm, no surrounding dielectric, binding energy 28 meV) lowers it by nearly a quarter. A dielectric environment weakens the binding and enlarges the correction: with the same interaction, a surrounding dielectric constant of 2.5 gives a binding energy of 20 meV and a reduction of a little over a quarter, and one of 4.5 gives 14 meV and a reduction of nearly a third. The Lorentzian wing acts in the other direction, by about a tenth. Three others have not been sized. Trions may recombine before they cool to the lattice temperature; if they still have a thermal distribution, $T$ in the formula is their own temperature. Disorder that confines trions within a few nanometres, comparable with $1/K=3.7$ nm, removes the definite momentum on which the argument rests. Phonon emission adds intensity below the line that is not due to recoil. A temperature taken from the tail is therefore credible when the decay energy, corrected for the matrix element and for the Lorentzian wing, is proportional to the lattice temperature over a range of low temperatures, with a prefactor consistent with the masses. The range also has a lower end, set by the line width and, at higher electron densities, by the filling of final states. For the Lorentzian used here, in fits from one to three decay energies below the edge, the wing raises the decay energy by about a tenth at 20 K but by about two fifths at 5 K. In the same fits at 5 K, filling alone raises it by about 3 % at an electron density of $10^{11}$ cm$^{-2}$, but by about two fifths at $3\times10^{11}$ cm$^{-2}$. These fractions come from straight-line fits of the logarithm of the intensity over the stated windows.

## Calculated quantities

```
electron mass, hole mass: 0.50, 0.60 m0
exciton mass, trion mass: 1.10, 1.60 m0
exciton-electron reduced mass: 0.3438 m0
exciton-to-electron mass ratio: 2.200
temperature: 20 K
kT: 1.7235 meV
decay energy, formula: 3.7916 meV
decay energy, momentum lattice: 3.7914 meV
largest bin-fraction error: 3.8e-05
unequal masses left, other, hole: 0.4, 0.7, 0.5 m0
unequal masses, lattice decay: 5.1699 meV
unequal masses, formula decay: 5.1704 meV
absorption decay, lattice: 1.1849 meV
absorption decay, formula: 1.1849 meV
kT*(1/absorption - 1/emission decay): 1.0000
trion momentum at redshift eps: 0.2690 1/nm
electron recoil energy at redshift eps: 5.515 meV
trion binding energy: 30.0 meV
bond decay length 1/kappa: 1.922 nm
quoted redshift: 10.0 meV
relative intensity there, constant M: 0.0715
matrix-element factor there: 0.5625
relative intensity there, corrected: 0.0402
local decay energy at edge, corrected: 3.027 meV
local decay energy at redshift eps, corrected: 3.097 meV
apparent temperature at edge: 15.96 K
apparent temperature at redshift eps: 16.33 K
2*eps/binding at 20 K: 0.253
300 K decay energy, constant M: 56.87 meV
300 K edge decay, corrected: 11.87 meV
2*eps/binding at 300 K: 3.792
electron density: 1.0e+11 cm^-2
electron Fermi energy: 0.479 meV
final-state filling at edge: 0.2426
final-state filling at redshift eps: 0.0129
trion density: 1.0e+10 cm^-2
trion occupation at zero momentum: 0.0086
line energy: 1.63 eV
largest in-plane photon momentum: 0.00826 1/nm
decay energy with photon momentum: 3.7993 meV
decay reduction by cubed frequency: 0.69 %
band gap in nonparabolic estimate: 2.0 eV
nonparabolic shift at redshift eps: 0.0151 meV
Gaussian standard deviation: 1.0 meV
decay energy with Gaussian broadening: 3.7916 meV
Gaussian tail gain: 1.0354
Lorentzian half width: 0.5 meV
redshift where Lorentzian doubles tail: 24.30 meV
```
